# How much energy a thermal GaN electron exchanges with acoustic phonons: test program

```python
"""
Result under test: an electron of mass m and speed v > s exchanges with one
acoustic phonon at most 2*m*s*v - 2*m*s^2 (emission) or 2*m*s*v + 2*m*s^2
(absorption). For a thermal electron in GaN this is small compared with its
energy, so acoustic scattering is quasi-elastic.
Symbols: s sound speed, k electron wave number, q phonon wave number,
T temperature, E electron energy, kT thermal energy, N phonon occupation.
"Thermal electron" means one with the mean energy 3kT/2.
Rates use deformation-potential coupling (squared matrix element ~ q).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

hbar, kB, charge = const.hbar, const.k, const.e
meV = 1e-3 * charge
mass = 0.2 * const.m_e
sound = 8.0e3
temperature = 300.0
kT = kB * temperature


def wave_number(energy):
    return np.sqrt(2 * mass * energy) / hbar


def exchanges_by_search(energy, process):
    """Solve energy conservation for many final directions of the electron."""
    k = wave_number(energy)
    sign = 1.0 if process == "emission" else -1.0
    bracket = (0.0, 1.0) if process == "emission" else (1.0, 2.0)
    found = []
    for angle in np.linspace(0.05, np.pi, 80):
        def mismatch(ratio):
            transfer = k * np.sqrt(1 + ratio**2 - 2 * ratio * np.cos(angle))
            electron_change = sign * energy * (1 - ratio**2)
            return (electron_change - hbar * sound * transfer) / energy
        ratio = brentq(mismatch, *bracket, xtol=1e-14)
        found.append(sign * energy * (1 - ratio**2))
    return np.array(found)


def collision_averages(energy, temp):
    """Inelastic rates relative to the elastic rate, and energy averages."""
    thermal = kB * temp
    k = wave_number(energy)
    unit = hbar * sound * k              # phonon energy at q = k
    slow = mass * sound / (hbar * k)     # s / v
    top_em, top_ab = 2 - 2 * slow, 2 + 2 * slow

    def occupation(y):
        return 1 / np.expm1(unit * y / thermal)

    def integrate(weight_em, weight_ab):
        em = quad(lambda y: y**2 * (occupation(y) + 1) * weight_em(y),
                  0, top_em)[0]
        ab = quad(lambda y: y**2 * occupation(y) * weight_ab(y),
                  0, top_ab)[0]
        return em + ab

    total = integrate(lambda y: 1.0, lambda y: 1.0)
    momentum = integrate(lambda y: y * (y / 2 + slow),
                         lambda y: y * (y / 2 - slow))
    loss = integrate(lambda y: unit * y, lambda y: -unit * y) / total
    magnitude = integrate(lambda y: unit * y, lambda y: unit * y) / total
    square = integrate(lambda y: (unit * y)**2, lambda y: (unit * y)**2)
    elastic = 4 * thermal / unit
    return (total / elastic, momentum / elastic, loss, magnitude,
            np.sqrt(square / total))


# Mean energy of the Maxwell distribution, in units of kT
norm = quad(lambda x: np.sqrt(x) * np.exp(-x), 0, np.inf)[0]
mean_x = quad(lambda x: x**1.5 * np.exp(-x), 0, np.inf)[0] / norm
assert abs(mean_x - 1.5) < 1e-6

E_th = 1.5 * kT
k_th = wave_number(E_th)
v_th = hbar * k_th / mass
estimate = 2 * mass * sound * v_th
recoil = 2 * mass * sound**2

# Kinematic bounds against the direct search, at several energies
for x in (0.5, 1.5, 4.0):
    energy = x * kT
    speed = np.sqrt(2 * energy / mass)
    for process, shift in (("emission", -recoil), ("absorption", recoil)):
        values = exchanges_by_search(energy, process)
        bound = 2 * mass * sound * speed + shift
        assert np.argmax(values) == len(values) - 1   # backscattering
        assert abs(values.max() / bound - 1) < 1e-8
em_max = exchanges_by_search(E_th, "emission").max()
ab_max = exchanges_by_search(E_th, "absorption").max()

# Elastic rate and energy averages against the inelastic integrals
for x in (0.5, 1.5, 3.0):
    energy = x * kT
    unit = hbar * sound * wave_number(energy)
    total, momentum, loss, magnitude, rms = collision_averages(
        energy, temperature)
    assert abs(total - 1) < 0.02 and abs(momentum - 1) < 0.02
    assert abs(magnitude / (4 * unit / 3) - 1) < 0.02
    assert abs(rms / (np.sqrt(2) * unit) - 1) < 0.02
    predicted_loss = 2 * mass * sound**2 * (energy - 2 * kT) / kT
    assert abs(loss / predicted_loss - 1) < 0.05
total, momentum, loss, magnitude, rms = collision_averages(E_th, temperature)

# A cold electron gas, where the elastic approximation should be worse
cold_T = 10.0
cold_E = 1.5 * kB * cold_T
cold = collision_averages(cold_E, cold_T)
cold_max = 2 * hbar * sound * wave_number(cold_E)
assert abs(cold[1] - 1) > 5 * abs(momentum - 1)

# Slow electrons: largest exchange 2msv exceeds one quarter of their energy
x_slow = 0.5 * mass * (16 * sound)**2 / kT
slow_share = quad(lambda x: np.sqrt(x) * np.exp(-x), 0, x_slow)[0] / norm
slow_weight = quad(lambda x: x * np.exp(-x), 0, x_slow)[0]
assert slow_weight < slow_share


def share_above(x):
    return quad(lambda z: np.sqrt(z) * np.exp(-z), x, np.inf)[0] / norm


x_tail = brentq(lambda x: share_above(x) - 0.01, 1, 20)
tail_max = 2 * hbar * sound * wave_number(x_tail * kT)

# Neglected effects, with rough GaN values
gap_eV = 3.4
alpha = (1 - mass / const.m_e)**2 / (gap_eV * charge)
nonparabolic = np.sqrt(1 + alpha * E_th) - 1
mass_shift = np.sqrt(1.1) - 1
plane_spacing = 0.26e-9
half_phase = k_th * plane_spacing            # q*a/2 at q = 2k
dispersion = np.sin(half_phase) / half_phase - 1
transverse_speed = 4.0e3
transverse_max = 2 * hbar * transverse_speed * k_th

density = 1e22                               # per cubic metre
N_c = 2 * (mass * kT / (2 * np.pi * hbar**2))**1.5


def fermi_integral(power, eta):
    return quad(lambda x: x**power * np.exp(-x) /
                (np.exp(-x) + np.exp(-eta)) * np.exp(-eta) * np.exp(eta),
                0, 60)[0]


eta = brentq(lambda h: fermi_integral(0.5, h) / norm - density / N_c, -15, 5)
mean_fermi = fermi_integral(1.5, eta) / fermi_integral(0.5, eta)
degenerate = np.sqrt(mean_fermi / 1.5) - 1
assert abs(degenerate) < 0.01

mobility = 0.1                               # m^2/(V s)
field = 1e5                                  # V/m
energy_time = 1e-12
heating = charge * mobility * field**2 * energy_time
heating_shift = np.sqrt(1 + heating / E_th) - 1
scatter_time = mass * mobility / charge
broadening = hbar / scatter_time
hot_T = 450.0
hot_E = 1.5 * kB * hot_T
hot_max = 2 * hbar * sound * wave_number(hot_E)
optical = 91 * meV
optical_N = 1 / np.expm1(optical / kT)
optical_share = share_above(optical / kT)

# The estimate and the meaning of quasi-elastic
assert 4.5 < estimate / meV < 5.5
assert estimate < 0.2 * E_th and estimate < 0.2 * kT
assert optical > E_th

print("INPUTS AND THERMAL ELECTRON")
print(f"mass = {mass/const.m_e:.2f} electron masses")
print(f"sound speed = {sound/1e3:.1f} km/s")
print(f"temperature = {temperature:.0f} K")
print(f"kT = {kT/meV:.2f} meV")
print(f"mean energy 3kT/2 = {E_th/meV:.2f} meV")
print(f"speed at mean energy = {v_th/1e3:.1f} km/s")
print(f"wave number k = {k_th*1e-9:.3f} nm^-1")
print(f"backscattering 2k = {2*k_th*1e-9:.3f} nm^-1")
print("LARGEST EXCHANGE")
print(f"estimate 2msv = {estimate/meV:.2f} meV = {estimate:.2e} J")
print(f"recoil term 2ms^2 = {recoil/meV:.3f} meV")
print(f"largest emission = {em_max/meV:.2f} meV")
print(f"largest absorption = {ab_max/meV:.2f} meV")
print(f"estimate if E = kT: {2*hbar*sound*wave_number(kT)/meV:.2f} meV")
print(f"estimate / mean energy = {estimate/E_th:.3f}")
print(f"estimate / kT = {estimate/kT:.3f}")
print("COLLISION AVERAGES AT MEAN ENERGY")
print(f"mean magnitude of exchange = {magnitude/meV:.2f} meV")
print(f"rms exchange = {rms/meV:.2f} meV")
print(f"mean energy loss = {loss/meV:.4f} meV (negative: gain)")
print(f"total rate / elastic rate = {total:.4f}")
print(f"momentum-loss rate / elastic rate = {momentum:.4f}")
print("LIMITS OF QUASI-ELASTICITY")
print(f"slow-electron limit (exchange/E > 1/4) = {x_slow*kT/meV:.2f} meV")
print(f"share of slow electrons = {100*slow_share:.1f} %")
print(f"their acoustic mobility weight = {100*slow_weight:.1f} %")
print(f"energy exceeded by 1 % of electrons = {x_tail*kT/meV:.1f} meV")
print(f"largest exchange there = {tail_max/meV:.2f} meV")
print(f"exchange / energy there = {tail_max/(x_tail*kT):.3f}")
print(f"at {cold_T:.0f} K: exchange = {cold_max/meV:.2f} meV")
print(f"at {cold_T:.0f} K: exchange / mean energy = {cold_max/cold_E:.3f}")
print(f"at {cold_T:.0f} K: momentum rate / elastic = {cold[1]:.3f}")
print("NEGLECTED EFFECTS (rough GaN inputs)")
print(f"nonparabolicity, gap {gap_eV} eV: {100*nonparabolic:+.2f} %")
print(f"mass larger by 10 %: {100*mass_shift:+.2f} %")
print(f"dispersion, spacing {plane_spacing*1e9:.2f} nm: "
      f"{100*dispersion:+.2f} %")
print(f"transverse sound {transverse_speed/1e3:.1f} km/s: "
      f"{transverse_max/meV:.2f} meV")
print(f"density = {density*1e-6:.0e} cm^-3; N_c = {N_c*1e-6:.2e} cm^-3")
print(f"degeneracy shift of exchange = {100*degenerate:+.3f} %")
print(f"field = {field/1e5:.1f} kV/cm; energy time = "
      f"{energy_time*1e12:.1f} ps")
print(f"field heating = {heating/meV:.2f} meV; "
      f"exchange {100*heating_shift:+.2f} %")
print(f"mobility = {mobility*1e4:.0f} cm2/Vs; "
      f"scattering time = {scatter_time*1e12:.3f} ps")
print(f"collision broadening hbar/tau = {broadening/meV:.2f} meV")
print(f"at {hot_T:.0f} K: exchange = {hot_max/meV:.2f} meV; "
      f"ratio to E = {hot_max/hot_E:.3f}")
print(f"polar optical phonon = {optical/meV:.0f} meV; "
      f"occupation = {optical_N:.4f}")
print(f"electrons able to emit it = {100*optical_share:.1f} %")
print("no test failed")
```

Printed output:

```
INPUTS AND THERMAL ELECTRON
mass = 0.20 electron masses
sound speed = 8.0 km/s
temperature = 300 K
kT = 25.85 meV
mean energy 3kT/2 = 38.78 meV
speed at mean energy = 261.2 km/s
wave number k = 0.451 nm^-1
backscattering 2k = 0.902 nm^-1
LARGEST EXCHANGE
estimate 2msv = 4.75 meV = 7.61e-22 J
recoil term 2ms^2 = 0.146 meV
largest emission = 4.61 meV
largest absorption = 4.90 meV
estimate if E = kT: 3.88 meV
estimate / mean energy = 0.123
estimate / kT = 0.184
COLLISION AVERAGES AT MEAN ENERGY
mean magnitude of exchange = 3.17 meV
rms exchange = 3.36 meV
mean energy loss = -0.0727 meV (negative: gain)
total rate / elastic rate = 0.9967
momentum-loss rate / elastic rate = 0.9953
LIMITS OF QUASI-ELASTICITY
slow-electron limit (exchange/E > 1/4) = 9.32 meV
share of slow electrons = 13.2 %
their acoustic mobility weight = 5.1 %
energy exceeded by 1 % of electrons = 146.6 meV
largest exchange there = 9.24 meV
exchange / energy there = 0.063
at 10 K: exchange = 0.87 meV
at 10 K: exchange / mean energy = 0.671
at 10 K: momentum rate / elastic = 0.868
NEGLECTED EFFECTS (rough GaN inputs)
nonparabolicity, gap 3.4 eV: +0.36 %
mass larger by 10 %: +4.88 %
dispersion, spacing 0.26 nm: -0.23 %
transverse sound 4.0 km/s: 2.38 meV
density = 1e+16 cm^-3; N_c = 2.24e+18 cm^-3
degeneracy shift of exchange = +0.039 %
field = 1.0 kV/cm; energy time = 1.0 ps
field heating = 1.00 meV; exchange +1.28 %
mobility = 1000 cm2/Vs; scattering time = 0.114 ps
collision broadening hbar/tau = 5.79 meV
at 450 K: exchange = 5.82 meV; ratio to E = 0.100
polar optical phonon = 91 meV; occupation = 0.0305
electrons able to emit it = 7.1 %
no test failed
```
